# Bond Rotation and the Cleared Gap at GaAs(110): A Rehybridization Model

**Question.** Cutting GaAs along (110) breaks one bond on every surface atom. Why does the surface respond by rotating its bonds, by an angle measured at roughly 30°, and how can this leave the band gap free of surface states?

**Answer.**

## The mechanism

The surface cell contains one Ga atom (the cation) and one As atom (the anion), each with three bonds left and one dangling orbital. Ga brings three valence electrons to four bonds, or $3/4$ per bond; As brings $5/4$. The two dangling orbitals therefore share

$$\frac34+\frac54=2$$

electrons, enough to fill one band with both spins. The anion orbital is lower, so its band is filled and the cation band is empty. The unrotated surface can thus already be insulating. Counting says which band is filled, but not whether the two bands lie outside the bulk gap.

An atom's $s$ level lies below its $p$ level. If the anion moves outward and the cation inward, the three cation bonds flatten towards a plane. Together they take up more $s$ character and leave a more $p$-like, higher dangling orbital. The anion bonds become more $p$-like and leave a more $s$-like, lower dangling orbital.

Lowering the filled anion orbital gains energy directly. Raising an empty orbital does not. The gain at the cation comes from the $s$ character passed to its occupied bonds.

## Geometry of the rotation

Take $x$ along the surface chain, $y$ along [001], $z$ outward, and lengths in units of $a/4$, where $a$ is the cubic lattice constant. A bond then has length $\sqrt3$. Before rotation, the bonds from a surface cation are

$$(\pm\sqrt2,-1,0),\qquad(0,1,-\sqrt2),$$

two chain bonds and one back bond. Those from the anion are $(\pm\sqrt2,1,0)$ and $(0,-1,-\sqrt2)$.

Assume that bond lengths are kept, deeper layers stay fixed, and neither the surface cell nor the mirror symmetry $x\to-x$ changes. The motion then takes place in the $yz$ plane. The atoms bonded below the anion and cation are fixed at $B=(-2,-\sqrt2)$ and $A=(1,-\sqrt2)$, a distance 3 apart. The chain bond from anion to cation projects to

$$\mathbf t=(\cos\omega,-\sin\omega),$$

where $\omega>0$ moves the anion outward. This is a four-bar linkage with one free coordinate, $\omega$.

Let $\mathbf u$ and $\mathbf v$ be unit vectors from $B$ to the anion and from $A$ to the cation. Reaching the cation by either route gives $B+\sqrt3\,\mathbf u+\mathbf t=A+\sqrt3\,\mathbf v$, so

$$\sqrt3(\mathbf u-\mathbf v)=\mathbf w=(3-\cos\omega,\ \sin\omega),$$

$$D^2=|\mathbf w|^2=10-6\cos\omega .$$

Setting $|\mathbf v|^2=|\mathbf u-\mathbf w/\sqrt3|^2=1$ gives $\mathbf u\cdot\mathbf w/D=D/(2\sqrt3)$. Call this $\cos\gamma$, and let $\phi$ be the polar angle of $\mathbf w$, so $\tan\phi=\sin\omega/(3-\cos\omega)$. On the branch connected to the ideal surface, $\mathbf u$ has polar angle $\phi+\gamma$. Since $-\mathbf v=\mathbf w/\sqrt3-\mathbf u$ is the mirror image of $\mathbf u$ in $\mathbf w$, it has polar angle $\phi-\gamma$.

The back-bond directions are $-\mathbf u$ at the anion and $-\mathbf v$ at the cation. The chain-bond directions have $yz$ parts $\mathbf t/\sqrt3$ and $-\mathbf t/\sqrt3$. As $\mathbf t$ has polar angle $-\omega$, the angle $\theta$ between back and chain bonds obeys

$$\cos\theta=-\frac{\cos\alpha}{\sqrt3},\qquad
\alpha_c=\gamma-\chi,\quad \alpha_a=\gamma+\chi,\quad \chi=\phi+\omega,$$

with $c$ for cation and $a$ for anion. At $\omega=0$, $\phi=0$ and $\cos\gamma=1/\sqrt3$, which returns the tetrahedral value $\cos\theta=-1/3$.

## From bond angles to orbital energies

Let a bond hybrid with $s$ content $s_i$ point along the unit vector $\mathbf n_i$:

$$|h_i\rangle=\sqrt{s_i}\,|s\rangle+\sqrt{1-s_i}\,|p_{\mathbf n_i}\rangle .$$

Two hybrids on one atom are orthogonal if

$$\sqrt{s_is_j}+\sqrt{(1-s_i)(1-s_j)}\cos\theta_{ij}=0 .$$

The two chain bonds keep their mutual angle, because their scalar product is $(-2+1)/3=-1/3$ for every $\omega$. By symmetry they have equal $s$ content, so $s-(1-s)/3=0$ and $s=1/4$. For the back bond, of content $s_b$, orthogonality to a chain hybrid gives

$$\tfrac12\sqrt{s_b}+\tfrac{\sqrt3}{2}\sqrt{1-s_b}\cos\theta=0 .$$

Moving the second term across and squaring, $s_b=3(1-s_b)\cos^2\theta=(1-s_b)\cos^2\alpha$. Hence $s_b=\cos^2\alpha/(1+\cos^2\alpha)$. The four hybrids span the atom's four orbitals, so their $s$ contents add to one. The dangling orbital has

$$s_d=1-\frac24-s_b=\frac{\sin^2\alpha}{2(1+\cos^2\alpha)},$$

$$E_d=E_p-s_d\,\Delta,\qquad \Delta=E_p-E_s>0 .$$

Two special angles follow from geometry alone.

- **Planar cation**, $\alpha_c=0$ and $s_d=0$. In projection the anion, the cation and $A$ lie on a line. The triangle formed by $B$, the anion and $A$ has sides $3$, $\sqrt3$ and $1+\sqrt3$, and its angle at $A$ is $\omega$:
$$\cos\omega=\frac{9+(1+\sqrt3)^2-3}{6(1+\sqrt3)},\qquad \omega=34.8^\circ .$$
- **Right-angled anion**, $\alpha_a=90^\circ$ and $s_d=1/2$. Now $\mathbf u\perp\mathbf t$, so the cation is $\sqrt{3+1}=2$ from $B$, and $\mathbf u$ lies $30^\circ$ above the line from $B$ to the cation. That line rises from the base by $\arccos[(4+9-3)/12]=\arccos(5/6)$. Perpendicularity requires $\omega=90^\circ-30^\circ-\arccos(5/6)=26.4^\circ$.

Beyond 26.4° the anion has $\cos\theta>0$, and its back hybrid needs an $s$ amplitude of the opposite sign. The squared condition does not depend on this sign, so the formulas for $s_b$ and $s_d$ still hold, and $s_d$ of the anion falls again from its maximum of $1/2$.

## Why the rotation lowers the energy

Let a bond place $q$ electrons on the cation and $2-q$ on the anion, with $q$ held fixed. On each atom the four hybrid energies sum to $T=E_s+3E_p$, whatever the hybridization. The three cation bond hybrids contribute $q(T_c-E_{d,c})$. The anion contributes

$$(2-q)(T_a-E_{d,a})+2E_{d,a}=(2-q)T_a+qE_{d,a}.$$

The sum is the promotion energy,

$$E_{\rm prom}=\text{const}-q\,(E_{d,c}-E_{d,a}).$$

Separating the empty and filled orbitals therefore lowers the energy.

For small $\omega$, $\phi\simeq\omega/2$ and $\gamma$ changes only at second order, so $\alpha\simeq\gamma\mp3\omega/2$, with the upper sign for the cation. Differentiating $s_d$ gives $ds_d/d\alpha=\sin2\alpha/(1+\cos^2\alpha)^2$. At $\cos^2\alpha=1/3$ this is $(2\sqrt2/3)(9/16)=3\sqrt2/8$. Multiplying by $3/2$,

$$\left.\frac{dE_{\rm prom}}{d\omega}\right|_0=-\frac{9\sqrt2}{16}\,q\,(\Delta_c+\Delta_a)<0 .$$

The promotion energy thus pushes the anion outward already at first order.

It also sets a preferred range. Between 0° and 45°, $\chi$ rises at least as fast as $\omega$, because $d\phi/d\omega=(3\cos\omega-1)/D^2>0$, while $|d\gamma/d\omega|=\sqrt3\sin\omega/(2D\sin\gamma)<0.4$. So $\alpha_a$ rises and $\alpha_c$ falls throughout. Below 26.4° both atoms gain from further rotation; above 34.8° both lose. Within this estimate the optimum lies between these angles for any positive $\Delta_c$ and $\Delta_a$.

The estimate omits changes in $q$, in the coupling along each bond, and in the bond angles at second-layer atoms. These can move the true optimum outside the range.

## Numbers from a model compound

The model takes round parameters and does not represent GaAs quantitatively. The $s$ and $p$ levels are $-3$ and $3$ eV on the cation, $-9$ and $0$ eV on the anion. The nearest-neighbour couplings are $ss\sigma=-1.6$, $sp\sigma=1.8$, $pp\sigma=2.8$ and $pp\pi=-0.8$ eV. An 11-layer slab is rotated on both faces. Since bond lengths are fixed, a nearest-neighbour pair repulsion is constant and the band energy selects $\omega$.

The promotion energy alone is lowest at 28.6°, between the two special angles as expected. The slab energy is lowest at **23.3°**. There the slope of $E_{\rm prom}$ is still negative while the slab slope is zero, so the omitted terms must oppose further rotation. The minimum is shallow: relative to the ideal surface, the energy per surface cell is $-0.637$ eV at the optimum and $-0.591$ eV at 30°. The height difference between surface anion and cation is $(a/4)\sin23.3^\circ=0.099a$.

At the optimum the dangling $s$ content has changed from 0.250 to 0.026 on the cation and to 0.496 on the anion. The hybrid energies become

$$E_{d,c}=3-0.0256\times6\simeq2.85\ \text{eV},\qquad
E_{d,a}=0-0.496\times9\simeq-4.46\ \text{eV},$$

from $1.50$ and $-2.25$ eV. With the bulk value $q=0.681$,

$$\Delta E_{\rm prom}=-0.681\,[(2.85+4.46)-(1.50+2.25)]\simeq-2.4\ \text{eV}.$$

This is nearly four times the slab gain, so the hybrid picture gives the direction of the effect but not its size. The slab's $s$ populations rise on both surface atoms, from 1.247 to 1.319 electrons on the cation and from 1.857 to 1.884 on the anion, but this is weak evidence for rehybridization. About 0.1 electron also moves from the surface anion to the surface cation, so the $s$ share of the cation's charge barely changes (0.522 to 0.527). Only 0.23 eV of the slab gain appears in on-site energies; the other 0.40 eV appears in the couplings between atoms.

A numerical test of the cause sets $E_s=E_p$ on each atom, keeping its mean orbital energy. The same rotation then costs $0.290$ eV instead of gaining $0.637$ eV. In this model the gain depends on the $s$–$p$ splitting.

## Does the gap become empty?

A dangling hybrid is not an eigenstate. The atomic Hamiltonian couples it to the bond hybrids with total strength $\sqrt{s_d(1-s_d)}\,\Delta$, and neighbouring atoms add further coupling. The surface bands must therefore come from the slab. At the zone edge along the chain:

| Level (eV) | Ideal | Rotated |
|---|---:|---:|
| Highest filled | −0.911 | −1.644 |
| Lowest empty | 0.814 | 1.750 |

The filled level falls by 0.73 eV and the empty one rises by 0.94 eV. After rotation, 70% of the filled state lies on the surface anions, but only 43% of the empty state on the surface cations. The latter is a mixed state, not a nearly pure dangling orbital.

The bulk gap runs from $-0.693$ to $1.068$ eV. Over the sampled surface wavevectors, the ideal slab has filled states up to $-0.393$ eV and empty states down to $0.654$ eV, so both bands enter the gap. The filled limit is reached at the zone centre and the empty one at the zone corner; the filled level in the table already lies below the valence edge before rotation. After rotation these limits are $-0.733$ and $1.164$ eV, and **no sampled state remains in the bulk gap**. The margins, 0.04 and 0.10 eV, belong to a finite slab and should not be read as surface-state energies.

This outcome is conditional. At every surface wavevector where it lies in the gap, the empty band must rise by at least its initial depth below the conduction edge. Likewise, the filled band must fall by at least its initial height above the valence edge. A compound with a deeper empty surface band could rotate in the same way and still keep states in its gap.

For GaAs(110), the argument explains the outward anion and the opposite shifts of the two bands. The preference for angles near 30° belongs to the promotion estimate, with its ideal hybrids and fixed $q$, and does not by itself account for the measured angle. Predicting the actual angle and band positions needs a calculation with charge self-consistency, free bond lengths and relaxation of deeper layers, all of which this model leaves out.

## Calculated quantities

```
cation s, p levels: -3.0, 3.0 eV
anion s, p levels: -9.0, 0.0 eV
ss, sp sigma couplings: -1.6, 1.8 eV
pp sigma, pi couplings: 2.8, -0.8 eV
slab layers: 11
dangling electrons per surface cell: 2.00 electrons
anion right-angle rotation: 26.44 deg
cation planar rotation: 34.78 deg
promotion-only optimum: 28.59 deg
slab optimum rotation: 23.32 deg
chain buckling / cubic constant: 0.099
ideal dangling s content, cation/anion: 0.250/0.250
ideal hybrid level, cation/anion: 1.500/-2.250 eV
ideal back-chain angle, cation/anion: 109.47/109.47 deg
relaxed dangling s content, cation/anion: 0.026/0.496
relaxed hybrid level, cation/anion: 2.846/-4.464 eV
relaxed back-chain angle, cation/anion: 123.26/92.10 deg
electrons on cation per bulk bond: 0.681 electrons
promotion energy change: -2.425 eV per surface cell
slab energy change at 10 deg: -0.431 eV per surface cell
slab energy change at 20 deg: -0.625 eV per surface cell
slab energy change at 30 deg: -0.591 eV per surface cell
slab energy change at 40 deg: -0.375 eV per surface cell
slab energy change at optimum: -0.637 eV per surface cell
same change, 15 layers and finer mesh: -0.637 eV per surface cell
change without s-p splitting: 0.290 eV per surface cell
ideal surface s population, cation/anion: 1.247/1.857 electrons
relaxed surface s population, cation/anion: 1.319/1.884 electrons
ideal zone-edge level, filled/empty: -0.911/0.814 eV
ideal surface weight, anion filled/cation empty: 0.790/0.624
relaxed zone-edge level, filled/empty: -1.644/1.750 eV
relaxed surface weight, anion filled/cation empty: 0.696/0.432
bulk valence/conduction edge: -0.693/1.068 eV
bulk gap: 1.761 eV
ideal slab highest filled/lowest empty: -0.393/0.654 eV
relaxed slab highest filled/lowest empty: -0.733/1.164 eV
```
